Electron bubbles in the light-by-light muon anomaly: an asymptotic estimate

**1. Result and conventions**

Write the QED part of the muon anomaly as a_μ = Σ A₂ₙ(α/π)ⁿ, where n is the number of loops. Let ρ = m_μ/m_e and L = ln ρ. The light-by-light term with an electron loop first appears at three loops. From here on A₆ denotes only this light-by-light part of the three-loop coefficient, and A₈ and A₁₀ denote only the parts obtained from it by inserting bubbles, not the full coefficients. Dressing its photons with electron bubbles gives, for ρ ≫ 1 and in the model stated below,

A₈ ≈ 3K A₆,

A₁₀ ≈ [6K² + (1/3)(1/4 + 2π²/3)] A₆,

K = (2/3)L − 25/18 + π²/(2ρ) + … .

The last term of K is the first correction for a finite mass ratio. The leading estimates omit it. The formula for A₁₀ holds only with the leading K, because the spread of the logarithm also changes at finite ρ.

The bubble supplies the logarithm, but it does not fix the constant by itself. If every photon had momentum m_μc, the constant would be 5/9. Averaging over the photon momenta of the one-loop muon vertex changes it to 25/18.

The model is this: each of the three photons joining the electron loop to the muon has, independently, the momentum distribution of the single photon in the one-loop vertex. This is an uncontrolled assumption about the light-by-light diagram. The value A₆ ≈ 21 is a rough known theoretical value, taken as an input. The fourth photon of the electron loop is the external field at zero momentum, where the renormalized bubble vanishes.

Atomic units are used, m_e = ħ = 1 and c = 1/α. Momenta in the loop integrals are divided by c, so a Euclidean photon momentum Q enters through t = Q²/c². The squared vertex coupling is g² = 4πα, and the metric is (+,−,−,−).

**2. One electron bubble**

The one-loop polarization tensor is

iΠ^μν(q) = −g² ∫ d⁴k/(2π)⁴ tr[γ^μ(k̸+1)γ^ν(k̸+q̸+1)] / {(k²−1)[(k+q)²−1]}.

The sign collects the fermion loop, two vertices −ig and two propagator factors i. A regulator that conserves current is understood, so that

Π^μν = (q²g^μν − q^μq^ν)Π.

It is therefore enough to find the coefficient of q^μq^ν. Combine the denominators with a Feynman parameter z and set k = l − zq. The trace is

4[k^μ(k+q)^ν + k^ν(k+q)^μ − g^μν(k·(k+q)−1)].

Terms linear in l integrate to zero, and l^μl^ν gives only g^μν. The q^μq^ν part is thus −8w, with w = z(1−z). The remaining integral is

∫ d⁴l/(2π)⁴ 1/(l²−Δ)² = [i/(16π²)] ln(Λ²/Δ) + constant,

Δ = 1 − wq².

Comparing coefficients gives Π = −(2α/π)∫₀¹dz w ln(Λ²/Δ) + constant. Charge renormalization subtracts the value at q² = 0. With q² = −t,

Π(−t) − Π(0) = (α/π)P(t),

P(t) = 2∫₀¹ dz w ln(1+wt).

Summing repeated bubbles multiplies the photon propagator by 1/[1−(α/π)P]. Since P > 0 for t > 0, the effective coupling is larger at short distance, where less of the charge is screened.

For large t, separate ln(1+wt) = ln t + ln w + ln[1+1/(wt)]. The two integrals needed are

2∫₀¹ w dz = 1/3,

2∫₀¹ w ln w dz = 4∫₀¹ z(1−z)ln z dz = 4(−1/4+1/9) = −5/9.

Therefore

P(t) = (1/3)ln t − 5/9 + D(t),

D(t) = 2∫₀¹ dz w ln[1+1/(wt)] = 2/t + … .

At Q = m_μc one has t = ρ², and the leading value is K₀ = (2/3)L − 5/9. The correction 2/ρ² is then tiny. The important question is which photon momenta enter.

**3. The momentum distribution in a muon vertex**

In this section the muon mass is one. Let q = p′−p, and give the photon a mass λ. By current conservation, its longitudinal propagator term does not contribute to the anomaly. The vertex correction is

δΓ^μ = −ig² ∫ d⁴k/(2π)⁴ N^μ / {[(k−p)²−λ²](k′²−1)(k²−1)},

N^μ = γ^ν(k̸′+1)γ^μ(k̸+1)γ_ν, k′ = k+q.

The contraction identities in four dimensions give

N^μ = −2k̸γ^μk̸′ + 4(k+k′)^μ − 2γ^μ.

Let z now be the Feynman parameter of the photon. The anomaly needs only terms linear in q. At that order the two muon parameters may be replaced by their symmetric average, (1−z)/2 each. With R = p+p′, the shifts are

k = l + (zR−q)/2, k′ = l + (zR+q)/2.

The quadratic term in l contributes only to γ^μ, because l̸γ^μl̸ averages to −l²γ^μ/2. For the rest, the Dirac equation gives R̸u = (2+q̸)u and ūR̸ = ū(2−q̸). Hence, to first order in q between the spinors,

k̸γ^μk̸′ → (1/4)[2z−(1+z)q̸]γ^μ[2z+(1+z)q̸]

= z²γ^μ + [z(1+z)/2][γ^μ,q̸]

= z²γ^μ − z(1+z) iσ^μν q_ν,

where σ^μν = (i/2)[γ^μ,γ^ν]. To treat k+k′ = zR, use

γ^μp̸ = p^μ − iσ^μν p_ν,

p̸′γ^μ = p′^μ + iσ^μν p′_ν.

Adding these and using the Dirac equation gives ūR^μu = ū(2γ^μ − iσ^μν q_ν)u. The magnetic part of N^μ is therefore

[2z(1+z)−4z] iσ^μν q_ν = −4z(1−z)[iσ^μν q_ν/2].

The three denominators bring a factor 2 and Δ = (1−z)²+zλ² at q = 0. With

∫ d⁴l/(2π)⁴ 1/(l²−Δ)³ = −i/(32π²Δ),

the prefactor is (−i)g²·2·[−4z(1−z)]·(−i)/(32π²Δ) = (α/π)z(1−z)/Δ. Integrating over the other parameter supplies a length 1−z. Setting x = 1−z,

a(λ) = (α/π)∫₀¹ dx x²(1−x)/[x²+(1−x)λ²].

At λ = 0 this is α/(2π), which checks the sign and normalization.

To insert a bubble, use

ln(1+wt) = ∫_{1/w}^∞ (ds/s) t/(t+s).

Thus P is a superposition of factors t/(t+s). Multiplying the massless propagator 1/q² = −1/t by such a factor gives −1/(t+s) = 1/(q²−s), a photon of squared mass s in electron units. In muon units λ² = s/ρ², and

x²/[x²+(1−x)s/ρ²] = t_x/(t_x+s),

t_x = ρ²x²/(1−x).

One bubble therefore contributes

(α/π)² ∫₀¹ dx (1−x)P(t_x).

Relative to the undressed 1/2, the normalized weight is 2(1−x). The same weight applies to P²: it vanishes at t = 0, is analytic away from the massive cut and grows more slowly than t, so it too is a superposition of factors t/(t+s).

**4. Mean and spread of the logarithm**

Let Y = ln[x²/(1−x)], and let ⟨ ⟩ denote the average with weight 2(1−x). Direct integration gives

⟨ln x⟩ = 2(−1+1/4) = −3/2, ⟨ln(1−x)⟩ = −1/2.

Thus ⟨Y⟩ = −3+1/2 = −5/2, and the leading mean is

K = (1/3)(2L−5/2) − 5/9 = (2/3)L − 25/18.

The effective momentum, defined through the mean logarithm, is m_μc exp(−5/4).

Two bubbles on one photon also require the spread. The squares are

⟨ln²x⟩ = 2(2−1/4) = 7/2, ⟨ln²(1−x)⟩ = 1/2.

For the cross term, put u = 1−x and expand ln(1−u):

⟨ln x ln(1−x)⟩ = 2Σₙ₌₁^∞ 1/[n(n+2)²].

Partial fractions give

1/[n(n+2)²] = (1/4)[1/n−1/(n+2)] − 1/[2(n+2)²].

The sum is 3/8 − (1/2)(π²/6−5/4) = 1−π²/12, so the cross average is 2−π²/6. It follows that

⟨Y²⟩ = 4(7/2) − 4(2−π²/6) + 1/2 = 13/2 + 2π²/3,

Var Y = ⟨Y²⟩ − 25/4 = 1/4 + 2π²/3.

Since the leading P is Y/3 plus a constant,

M₂ ≡ ⟨P²⟩ = K² + (1/9)(1/4+2π²/3).

**5. The first finite-mass correction**

The exact mean exceeds its leading form by ⟨D(t_x)⟩. Because D falls as 1/t, the main contribution comes from x of order 1/ρ, that is, from photon momenta near m_ec. Put x = y/ρ. There 1−x → 1 and t_x → y², so

δK = (2/ρ)∫₀^∞ dy D(y²)

= (4/ρ)∫₀¹ dz w ∫₀^∞ dy ln[1+1/(wy²)].

Integration by parts gives ∫₀^∞ ln(1+b²/y²)dy = πb. Here b = 1/√w, and hence

δK = (4π/ρ)∫₀¹ √[z(1−z)] dz = π²/(2ρ).

The last integral is the area π/8 of a half-disc of radius 1/2.

The next logarithm comes from 1/ρ ≪ x ≪ 1. There 2(1−x)D ≈ 4(1−x)²/(ρ²x²), whose −8/(ρ²x) term integrates to −8L/ρ². The first correction is therefore reliable when L/ρ is small.

For the real mass ratio, π²/(2×206.7683) = 0.0239. This changes K from 2.1655 to 2.1894, while quadrature gives 2.1885. The remaining difference, −0.0009, is close to −8×5.3316/206.7683² = −0.0010.

The second moment behaves differently. If P_as is the leading form of P, then

P² − P_as² = D(P+P_as).

Since D > 0, low momenta with P+P_as < 0 lower M₂, and higher momenta raise it. The net shift found by quadrature is downward, from 5.4483 to 5.4373.

**6. Dressing the three photons**

At four loops one bubble can sit on any of three photons, so the factor is 3K. At five loops, two bubbles share a photon in three ways and occupy different photons in three ways. The independence assumption gives

A₁₀/A₆ = 3M₂ + 3K² = 6K² + (1/3)(1/4+2π²/3).

Equivalently, these are the first and second coefficients in the formal expansion of the cubed averaged propagator, ⟨1/(1−aP)⟩³, in powers of a.

Two other cases show how much the spread of the momenta and their correlation matter at five loops. If every photon had the same fixed value P = K, the factor would be 6K². If the three photons shared one fluctuating momentum, it would be 6M₂. The four-loop estimate is 3K in all three cases.

**7. Numbers**

With L = 5.3316, the logarithmic term is (2/3)L = 3.5544. The two choices of constant give

K₀ = 3.5544 − 0.5556 = 2.9988,

K = 3.5544 − 1.3889 = 2.1655.

The effective momentum times c is 3.03×10⁷ eV, compared with a muon rest energy of 1.057×10⁸ eV. Its reduced wavelength is 6.5×10⁻⁵ Å.

Using the leading formulas and A₆ ≈ 21,

A₈ ≈ 3×2.1655×21 ≈ 136,

A₁₀ ≈ 3×(5.4483+2.1655²)×21 ≈ 343.2+295.4 ≈ 639.

The rough known totals for the mass-dependent coefficients with electron loops are 130 and 740. The estimates are 1.05 and 0.86 times these values. Because the inputs 21, 130 and 740 are rounded, rounding alone leaves an uncertainty of about 2% in the estimates and of up to about 7% in the ratios. The choice K₀ instead gives 189 and about 1130, which are 1.45 and 1.53 times the known values. Lowering the typical photon momentum thus removes most of the excess at four loops and turns the five-loop excess into a smaller deficit.

At five loops, a fixed P = K would give 6×2.1655²×21 ≈ 591, and one shared fluctuating momentum would give 6×5.4483×21 ≈ 686. These are alternative models, not error bounds. The five-loop finite-mass correction is smaller than this spread: quadrature moments give A₁₀ ≈ 644 in place of 639. At four loops, where the three models coincide, they give A₈ ≈ 138 in place of 136.

The comparison tests the size of the totals, not individual diagrams. The known totals also contain two-loop polarization insertions and other diagrams omitted here. The close four-loop agreement may therefore include compensation between the model error and missing terms.

With α/π = 2.3228×10⁻³, the estimated contributions to a_μ are

A₈(α/π)⁴ ≈ 4.0×10⁻⁹,

A₁₀(α/π)⁵ ≈ 4.3×10⁻¹¹.

**8. Higher orders and limits of the estimate**

With a fixed momentum, n bubbles on three photons give (n+1)(n+2)Kⁿ/2. This grows geometrically apart from the polynomial factor. Momentum averaging changes the eventual growth.

Consider n bubbles on one photon, and put 1−x = exp(−v). At large v, P ≈ K₀+v/3 and the weight is 2exp(−2v)dv. With W = v+3K₀, the high-momentum contribution becomes

⟨Pⁿ⟩ ≈ 2exp(6K₀)∫ dW exp(−2W)(W/3)ⁿ

≈ exp(6K₀) n!/6ⁿ.

The integrand peaks at W = n/2. This peak lies at positive v only when n > 6K₀ ≈ 18, and the factorial formula requires n well above that number. One or two bubbles are far from this regime, so the four- and five-loop coefficients do not test factorial growth.

The limit ρ → ∞ also needs care. The mean and spread derived above are asymptotic results for the one-loop muon vertex. Their transfer to light-by-light scattering remains a model assumption. The known light-by-light coefficient itself grows as (2π²/3)L at large ρ, whereas the one-loop coefficient is constant, so a mean of the form (2/3)L minus a fixed constant need not survive in the real diagram. The estimate is therefore meant for the physical mass ratio and a small number of bubbles. The numerical output below gives the main values used here.

Output of the numerical check

Results of the run:

```
muon/electron mass ratio: 206.7683 dimensionless
muon rest energy: 1.05658e+08 eV
ln(mass ratio): 5.3316 dimensionless
(2/3) ln(mass ratio): 3.5544 dimensionless
alpha/pi: 2.322819e-03 dimensionless
bubble P at Q = m_mu c, quadrature: 2.9989 dimensionless
naive K0, constant 5/9: 2.9988 dimensionless
constant 25/18: 1.3889 dimensionless
vertex mean K, formula: 2.1655 dimensionless
vertex mean K, quadrature: 2.1885 dimensionless
variance of ln(x^2/(1-x)): 6.8297 dimensionless
mean square M2, formula: 5.4483 dimensionless
mean square M2, quadrature: 5.4373 dimensionless
effective photon momentum times c: 3.027e+07 eV
its reduced wavelength: 6.519e-05 angstrom
input A6 (rough known): 21 dimensionless
naive A8: 188.9 dimensionless
naive A10: 1133.1 dimensionless
estimated A8: 136.4 dimensionless
A10 part, bubbles on same line: 343.2 dimensionless
A10 part, bubbles on different lines: 295.4 dimensionless
estimated A10: 638.7 dimensionless
A8 with quadrature moments: 137.9 dimensionless
A10 with quadrature moments: 644.3 dimensionless
input A8 (rough known total): 130 dimensionless
input A10 (rough known total): 740 dimensionless
naive/known A8: 1.45 dimensionless
naive/known A10: 1.53 dimensionless
estimate/known A8: 1.05 dimensionless
estimate/known A10: 0.86 dimensionless
estimated four-loop part of a_mu: 3.97e-09 dimensionless
estimated five-loop part of a_mu: 4.32e-11 dimensionless
PASS
```

The mass ratio, the muon rest energy, α, A₆ and the comparison totals are inputs. The other values are calculated from them and the stated model.
